\section*{Butcher's equal-areas rule for high-field domains with field-independent diffusion}

\section{Result}

Consider a one-dimensional $n$-type semiconductor with a uniform fixed donor density $n_0$, permittivity $\varepsilon$, a drift velocity $v(F)$ that depends only on the local field, and a diffusion coefficient $D>0$ that does not depend on the field. Let a high-field domain travel through it with fixed shape and speed $u$, with the field tending to $F_r$ and the electron density to $n_0$ on both sides, and let $F_d$ be its peak field. Then
\begin{align}
u &= v(F_r) \equiv v_r, \label{eq:speed}\\
\int_{F_r}^{F_d}\left[v(F)-v_r\right]dF &= 0. \label{eq:areas}
\end{align}
Equation \eqref{eq:areas} is Butcher's equal-areas rule: on a plot of $v$ against $F$, the horizontal line $v=v_r$ drawn from $F_r$ to $F_d$ encloses as much area below the curve as above it. The peak field is fixed by $v(F)$ and $F_r$ alone; $D$, $n_0$ and $\varepsilon$ affect only the shape. A domain of this kind is called stable in the sense that it keeps its shape. Whether it survives a perturbation depends on the external circuit and on the size of the domain, and the rule does not decide it; at fixed current the domain is unstable (Section \ref{sec:stab}).

\section{Model and travelling-wave equations}

Let $F=-E_x$, so that electrons of charge $-e$ drift along $+x$ when $F>0$. Gauss's law $\varepsilon\,\partial_xE_x=e(n_0-n)$ and the conservation of electrons read
\begin{equation}
\varepsilon\,\partial_xF=e(n-n_0),\qquad \partial_tn+\partial_xj=0,\qquad j=nv(F)-D\,\partial_xn .
\end{equation}
The model has no generation, recombination or trapping, and $v(F)$ is smooth. The time derivative of Gauss's law gives $\varepsilon\,\partial_x\partial_tF=e\,\partial_tn=-e\,\partial_xj$, so
\begin{equation}
J=e\,nv(F)-eD\,\partial_xn+\varepsilon\,\partial_tF \label{eq:J}
\end{equation}
does not depend on $x$. It is the total current density, conduction plus displacement, counted positive along the electron flow.

For a solution depending only on $z=x-ut$, with a prime for $d/dz$, one has $\partial_x\to d/dz$ and $\partial_t\to-u\,d/dz$. Far from the domain $n=n_0$, $F=F_r$ and the derivatives vanish, so $J=en_0v_r$. The displacement term is $-u\varepsilon F'=-ue(n-n_0)$ by Gauss's law. Dividing \eqref{eq:J} by $e$ gives $n_0v_r=nv-Dn'-u(n-n_0)$, that is $Dn'=n(v-u)-n_0(v_r-u)$. Adding and subtracting $nv_r$ gives $n(v-u)=n(v-v_r)+n(v_r-u)$, and the system becomes
\begin{align}
F'&=\frac{e}{\varepsilon}(n-n_0), \label{eq:F}\\
Dn'&=n\,(v-v_r)+(n-n_0)(v_r-u). \label{eq:n}
\end{align}

Both derivations divide by $n$, so $n$ must not vanish. A density is non-negative, and a point with $n=0$ would be a minimum, with $n'=0$. There \eqref{eq:n} reads $0=-n_0(v_r-u)$, which forces $u=v_r$. With $u=v_r$ the equation is $Dn'=n(v-v_r)$, whose solution through $n=0$ is $n\equiv0$ by uniqueness, and this contradicts $n\to n_0$. Hence $n>0$ everywhere, and since $n$ is continuous and tends to $n_0$ at both ends it is bounded away from zero. The argument needs $D>0$.

\section{First derivation: a monotone function along the wave}

Define, along the solution,
\begin{equation}
H(z)=\frac{eD}{\varepsilon}\left[n-n_0-n_0\ln\frac{n}{n_0}\right]-\int_{F_r}^{F(z)}\left[v(s)-v_r\right]ds . \label{eq:H}
\end{equation}
The derivative of the bracket is $n'-n_0n'/n=(n-n_0)\,n'/n$. Because $D$ is constant it passes through the derivative, and \eqref{eq:F} turns $(e/\varepsilon)(n-n_0)$ into $F'$:
\begin{equation}
H'=\frac{F'}{n}\,Dn'-(v-v_r)F' .
\end{equation}
Inserting $Dn'$ from \eqref{eq:n} gives $F'(v-v_r)+F'(n-n_0)(v_r-u)/n$ for the first term. The piece $F'(v-v_r)$ cancels, and a second use of \eqref{eq:F} leaves
\begin{equation}
H'=(v_r-u)\,\frac{e}{\varepsilon}\,\frac{(n-n_0)^2}{n}. \label{eq:Hprime}
\end{equation}
At both ends $n\to n_0$ and $F\to F_r$, so $H(-\infty)=H(+\infty)=0$. Integrating \eqref{eq:Hprime} over all $z$,
\begin{equation}
0=(v_r-u)\,\frac{e}{\varepsilon}\int_{-\infty}^{\infty}\frac{(n-n_0)^2}{n}\,dz . \label{eq:loop}
\end{equation}
The integrand is non-negative and continuous, and for a non-uniform solution it is positive on some interval, so the integral is positive. Therefore $u=v_r$, which is \eqref{eq:speed}.

With $u=v_r$, \eqref{eq:Hprime} gives $H'=0$, so $H=0$ at every $z$. Dividing \eqref{eq:H} by $eDn_0/\varepsilon$ and writing $\nu=n/n_0$,
\begin{equation}
\nu-1-\ln\nu=G(F)\equiv\frac{\varepsilon}{eDn_0}\int_{F_r}^{F}\left[v(s)-v_r\right]ds . \label{eq:first}
\end{equation}
At the peak $F'=0$, so \eqref{eq:F} gives $\nu=1$, the left side vanishes, and $G(F_d)=0$. The prefactor is nonzero, so the integral vanishes, which is \eqref{eq:areas}.

The electron flux through the moving frame is $j-un$. From $j=n_0v_r+u(n-n_0)$ it equals $n_0(v_r-u)$ at every $z$, so \eqref{eq:speed} says that no net flux of electrons passes through the domain: in its rest frame the relative drift $n(v-v_r)$ is balanced by diffusion point by point.

\section{Second derivation: two branches in the phase plane}

Assume now that the domain has one peak: $F$ rises strictly from $F_r$ to $F_d$ and then falls strictly back to $F_r$. On the rising side $F'>0$, so $n>n_0$; this is the accumulation layer, at smaller $z$, which trails a domain moving along $+x$. On the falling side $n<n_0$; this is the leading depletion layer. On each side $F$ is a valid coordinate, which defines two functions $\nu_a(F)>1$ and $\nu_d(F)<1$ on $F_r<F<F_d$, both tending to $1$ at both ends.

The chain rule gives $n'=(dn/dF)F'=n_0\,(d\nu/dF)\,(en_0/\varepsilon)(\nu-1)$. Equation \eqref{eq:n} divided by $n=n_0\nu$ is then, on either branch,
\begin{equation}
\frac{eDn_0}{\varepsilon}\left(1-\frac1\nu\right)\frac{d\nu}{dF}=(v-v_r)+(v_r-u)\left(1-\frac1\nu\right).
\end{equation}
Let $g(\nu)=\nu-1-\ln\nu$, for which $dg/d\nu=1-1/\nu$, $g(1)=0$ and $g>0$ otherwise. The left side is $(eDn_0/\varepsilon)\,dg/dF$. Integrating from $F_r$, where $g=0$, and using the definition of $G$ in \eqref{eq:first},
\begin{equation}
g\big(\nu_{a,d}(F)\big)=G(F)+(v_r-u)\,\frac{\varepsilon}{eDn_0}\int_{F_r}^{F}\left(1-\frac{1}{\nu_{a,d}}\right)ds . \label{eq:branch}
\end{equation}
At $F=F_d$ both left sides vanish. Subtracting the two equations removes $G(F_d)$:
\begin{equation}
0=(v_r-u)\int_{F_r}^{F_d}\left(\frac1{\nu_d}-\frac1{\nu_a}\right)dF . \label{eq:sub}
\end{equation}
Since $\nu_d<1<\nu_a$ inside the interval,
\begin{equation}
\int_{F_r}^{F_d}\frac{dF}{\nu_a}<F_d-F_r<\int_{F_r}^{F_d}\frac{dF}{\nu_d}, \label{eq:ineq}
\end{equation}
so the integral in \eqref{eq:sub} is positive and $u=v_r$. Equation \eqref{eq:branch} then reduces to $g=G$ on both branches, and at $F_d$ it gives $G(F_d)=0$.

Equation \eqref{eq:branch} also shows how a wrong speed fails. Keep $F_r$, let $F_d$ denote the first zero of $G$ above $F_r$, with $G>0$ in between, and follow each branch out of the point $(F_r,n_0)$ until it returns to $\nu=1$. For $u<v_r$ the last term is positive on the accumulation branch, so $g(\nu_a)>G\ge0$ up to $F_d$ and this branch can return only above $F_d$. On the depletion branch the term is negative, so $g(\nu_d)<G$; as $g$ cannot be negative, the branch cannot reach $F_d$. It either returns below $F_d$ or, when $u$ is far enough below $v_r$, can approach an equilibrium with $\nu=1$ and $v=v_r$ without returning at any finite $z$. For $u>v_r$ the roles are exchanged. The branch that can return only above $F_d$ need not return at all: for $u$ far enough below $v_r$ the density on the accumulation branch can grow without limit, and for $u$ far enough above $v_r$ the depletion branch can run into $n=0$. The accumulation peak minus the depletion peak thus has the sign of $v_r-u$ whenever both branches return.

\section{Comparison of the assumptions}

Both derivations use the local law $v(F)$, constant $D>0$, uniform $n_0$, exact steady propagation, the same state on both sides, and $n>0$. Both rest on the same fact: after division by $n$, the diffusion term times $dF$ is an exact differential of $n$ alone. Their final integrals are the same quantity, because
\begin{equation}
\int\frac{dF}{\nu_a}-\int\frac{dF}{\nu_d}=\int_{-\infty}^{\infty}\frac{F'}{\nu}\,dz=-\frac{e}{\varepsilon}\int_{-\infty}^{\infty}\frac{(n-n_0)^2}{n}\,dz , \label{eq:same}
\end{equation}
where the last step uses $1/\nu=1-(n-n_0)/n$, $\int F'dz=0$ and \eqref{eq:F}.

The first derivation assumes nothing about the shape, and the single peak follows from it. By \eqref{eq:first}, $F'$ vanishes only where $G=0$. The point $(F_r,n_0)$ is an equilibrium of \eqref{eq:F} and \eqref{eq:n} and is reached only as $z\to\pm\infty$. A field that rises from $F_r$ therefore keeps rising until the first zero $F_d$ of $G$. Since $G>0$ just below $F_d$ and $G(F_d)=0$, one has $dG/dF\le0$ there, that is $v(F_d)\le v_r$. Equality would make $(F_d,n_0)$ an equilibrium, which cannot be reached at finite $z$, so $v(F_d)<v_r$. Then $n'=n_0[v(F_d)-v_r]/D<0$ there, the density passes from above $n_0$ to below it, and the field falls with no further zero of $G$ on the way back. The first derivation also covers a periodic wave on a ring: with $v_r$ replaced by $J/(en_0)$, $H$ is periodic and the same steps give $u=J/(en_0)$. The second derivation takes the single peak as a hypothesis, and in return it gives the sign of the mismatch for $u\neq v_r$, which is what a shooting calculation measures. Neither derivation proves existence or dynamical stability.

\section{Profile and existence}

Equation \eqref{eq:first} is $\nu-\ln\nu=1+G$. Exponentiating its negative gives $\nu e^{-\nu}=e^{-1-G}$, or $(-\nu)e^{-\nu}=-e^{-1-G}$, which is solved by the Lambert function. The branch $W_{-1}\le-1$ gives $\nu\ge1$ and the branch $W_0\ge-1$ gives $\nu\le1$:
\begin{equation}
\nu_a=-W_{-1}\!\left(-e^{-1-G}\right),\qquad \nu_d=-W_0\!\left(-e^{-1-G}\right).
\end{equation}
The density is extremal where $G$ is, since $g$ is monotone on each branch; $dG/dF=0$ where $v(F)=v_r$. If this happens at only one field $F_2$ between $F_r$ and $F_d$, as in the example below, the density has its maximum and its minimum there, one on each branch. The excess voltage $\Phi=\int(F-F_r)\,dz$ follows from $|dz|=\varepsilon\,dF/(en_0|\nu-1|)$ on each side:
\begin{equation}
\Phi=\frac{\varepsilon}{en_0}\int_{F_r}^{F_d}(F-F_r)\left[\frac1{\nu_a-1}+\frac1{1-\nu_d}\right]dF . \label{eq:phi}
\end{equation}
Near $F_d$, $g\simeq(\nu-1)^2/2$ and $G\propto F_d-F$, so the integrand has an integrable inverse square-root singularity.

For the tails put $F=F_r+f$, $\nu=1+m$ and $u=v_r$. To first order $f'=(en_0/\varepsilon)m$ and $Dm'=v'(F_r)f$, with $v'=dv/dF$, so
\begin{equation}
f''=\kappa^2f,\qquad \kappa^2=\frac{en_0\,v'(F_r)}{\varepsilon D}.
\end{equation}
Exponential approach to the outside state needs $v'(F_r)>0$. For $v'(F_r)<0$, $G$ is negative next to $F_r$, which \eqref{eq:first} forbids because $g\ge0$. A domain exists when $v'(F_r)>0$, $G>0$ on $(F_r,F_d)$, $G(F_d)=0$ and $v(F_d)<v_r$, for then the curve \eqref{eq:first} is a closed loop through the saddle with no other equilibrium on it. The last condition needs a range of negative differential mobility above $F_r$.

As $D\to0$ at fixed $F_r$, $F_d$ is unchanged and $G\propto1/D$ grows at every interior field, so $\nu_d\simeq e^{-1-G}\to0$ and $\nu_a\to\infty$. To leading order the bracket in \eqref{eq:phi} tends to $1$ and $\Phi\to\varepsilon(F_d-F_r)^2/(2en_0)$: a triangular domain with a fully depleted front and a thin accumulation sheet. The local law $v(F)$ itself fails once that sheet is as thin as the distance over which electrons adjust their energy to the field.

\section{Field-dependent diffusion}

If $D=D(F)$ the outcome depends on the form of the flux. Define $\tilde H=(e/\varepsilon)[n-n_0-n_0\ln(n/n_0)]-\int_{F_r}^{F}(v-v_r)D^{-1}ds$, so that $\tilde H'=F'n'/n-(v-v_r)F'/D$.

For $j=nv-D(F)\,\partial_xn$, equation \eqref{eq:n} is unchanged, and the same cancellation gives $\tilde H'=(v_r-u)(e/\varepsilon)(n-n_0)^2/(nD)$. Hence $u=v_r$ still holds, and the rule becomes the weighted one, $\int_{F_r}^{F_d}(v-v_r)D^{-1}dF=0$.

For $j=nv-\partial_x(Dn)$, the right side of \eqref{eq:n} gains $-nD_FF'$, with $D_F=dD/dF$. Multiplied by $F'/(nD)$ this adds $-(D_F/D)F'^2=-(D_F/D)(e/\varepsilon)^2(n-n_0)^2$ to $\tilde H'$. Setting $\int\tilde H'dz=0$ and dividing by $e/\varepsilon$,
\begin{equation}
u-v_r=-\frac{e}{\varepsilon}\,\frac{\int(D_F/D)(n-n_0)^2\,dz}{\int(n-n_0)^2/(nD)\,dz}. \label{eq:shift}
\end{equation}
A diffusion coefficient that rises with field throughout the domain makes it slower than $v_r$, and one that falls makes it faster. Under the first flux the unweighted rule is thus replaced by the weighted one. Under the second flux $u=v_r$ holds only when $\int(D_F/D)(n-n_0)^2\,dz=0$; constant $D$ guarantees this, a strictly monotone $D$ excludes it, and a non-monotone $D$ can meet it for a particular domain. In the example below the peak field departs from the unweighted value under both fluxes.

\section{Dynamical stability}\label{sec:stab}

Eliminating $n=n_0+(\varepsilon/e)\partial_xF$ from \eqref{eq:J} gives
\begin{equation}
\partial_tF=D\,\partial_x^2F-v(F)\left[\partial_xF+\frac{en_0}{\varepsilon}\right]+\frac{J}{\varepsilon}.
\end{equation}
In the frame moving at $v_r$, put $F\to F(z)+f(z)e^{\lambda t}$ and $J\to J+\delta J\,e^{\lambda t}$. The change of frame adds $v_rf'$, and $F'+en_0/\varepsilon=(en_0/\varepsilon)\nu$, so
\begin{equation}
\lambda f=Df''-(v-v_r)f'-\frac{en_0}{\varepsilon}\,\nu\,v'(F)f+\frac{\delta J}{\varepsilon}. \label{eq:lin}
\end{equation}
At fixed current $\delta J=0$. Since $D\nu'=\nu(v-v_r)$, one has $D\nu(f'/\nu)'=Df''-D(\nu'/\nu)f'=Df''-(v-v_r)f'$, and \eqref{eq:lin} divided by $\nu$ is a Sturm--Liouville problem with weight $1/\nu$:
\begin{equation}
D\left(\frac{f'}{\nu}\right)'-\frac{en_0}{\varepsilon}v'f=\lambda\,\frac{f}{\nu}.
\end{equation}
The top of its spectrum, $\lambda_0$, is the supremum of the Rayleigh quotient
\begin{equation}
R[f]=-\frac{\int\left[Df'^2/\nu+(en_0/\varepsilon)v'f^2\right]dz}{\int f^2/\nu\,dz},
\end{equation}
obtained by multiplying by $f$ and integrating by parts. Far away $\nu\to1$ and plane waves $e^{iqz}$ have $\lambda=-Dq^2-(en_0/\varepsilon)v'(F_r)<0$, so any non-negative part of the spectrum consists of eigenvalues. A shifted domain is also a solution, so $f=F'$ solves the problem with $\lambda=0$ and $R[F']=0$. The function $|F'|$ has the same $f^2$ and $f'^2$, so $R[|F'|]=0$ and $\lambda_0\ge0$. If $\lambda_0$ were zero, $|F'|$ would attain the supremum and would have to solve the differential equation, with a continuous derivative. It has a kink at the peak, where $F''=(e/\varepsilon)n'\neq0$. Hence $\lambda_0>0$, and the domain is linearly unstable at fixed current.

At fixed voltage across a finite length, $\int f\,dz=0$, and $\delta J$ is whatever maintains this constraint. A nodeless mode violates it, while the translation mode $F'$ satisfies it. No general proof of stability is given here; the spectrum is computed for the example.

\section{Worked example}

Take the model law
\begin{equation}
v(F)=\frac{\mu F+v_s(F/F_0)^4}{1+(F/F_0)^4}
\end{equation}
with round parameters $\mu=5000$ cm$^2$/Vs, $v_s=10^7$ cm/s, $F_0=5$ kV/cm, $D=200$ cm$^2$/s, $\varepsilon=12\varepsilon_0$ and $n_0=10^{15}$ cm$^{-3}$. The natural length is $l=\varepsilon F_0/(en_0)=0.3316$ $\mu$m, and $\delta=D/(v_sl)=200/(10^7\times0.33158\times10^{-4})=0.6032$. With $s=F/F_0$ and $a=\mu F_0/v_s=2.5$, the law is $v/v_s=(as+s^4)/(1+s^4)$. Five figures are kept where two calculations are compared; the model itself deserves at most two, and fewer for $F_d$, which is sensitive to small changes of the parameters.

The velocity peaks at the threshold field $4.69$ kV/cm, at $1.76\times10^7$ cm/s, and $F_r$ must lie below this field. A lower limit follows from $v-v_s=(\mu F-v_s)/(1+s^4)$. For $F_r\le v_s/\mu=2$ kV/cm one has $v_r\le v_s$, and $v>v_r$ at every larger field, so $G$ never returns to zero. For $F_r>2$ kV/cm the integrand tends to $v_s-v_r<0$ at high field and $G$ does return.

For $F_r=2.5$ kV/cm, $s=0.5$ and
\begin{equation}
\frac{v_r}{v_s}=\frac{1.25+0.0625}{1.0625}=1.23529 ,
\end{equation}
so the domain moves at $1.2353\times10^7$ cm/s and $J=en_0v_r=1979$ A/cm$^2$. At $s=2$ the law gives $(5+16)/17=1.23529$ again, so $F_2=10$ kV/cm. The area above the line, from $F_r$ to $F_2$, is $0.42194\,v_sF_0$, and the same area is enclosed below the line at $F_d=23.475$ kV/cm, where $v=1.022\times10^7$ cm/s, below $v_r$. Since $\varepsilon v_sF_0/(eDn_0)=v_sl/D=1/\delta$,
\begin{equation}
G_{\max}=\frac{0.42194}{0.60317}=0.6995 .
\end{equation}
The two roots of $\nu-1-\ln\nu=0.6995$ are $\nu=2.689$ and $\nu=0.230$, the extreme densities. With $v'(F_r)=4484$ cm$^2$/Vs, $(\kappa l)^2=(4484\times5000/10^7)/0.6032$, which gives $1/\kappa=0.172$ $\mu$m. An electron at $v_r$ drifts $0.12$ $\mu$m in a picosecond, so for a real crystal with an energy relaxation time of that order the local law would be marginal here. Equation \eqref{eq:phi} gives $\Phi=4.96$ V, and \eqref{eq:ineq} reads $10.29<20.98<63.10$ in kV/cm. For other outside fields:
\begin{center}
\begin{tabular}{ccc}
$F_r$ (kV/cm) & $v_r$ ($10^7$ cm/s) & $F_d$ (kV/cm)\\
2.25 & 1.120 & 45.3\\
3 & 1.443 & 12.3\\
4 & 1.709 & 6.40
\end{tabular}
\end{center}
Lowering $F_r$ toward $2$ kV/cm enlarges the upper area and shrinks the depth $v_r-v_s$ available to balance it, so $F_d$ grows without bound in this model, which leaves out the impact ionization that sets in at high field in a real crystal.

The numerical check checks these results by independent routes. Shooting from the saddle with $u$ unknown returns $u=v_r$ to within $10^{-7}v_s$ and the equal-areas peak to within $10^{-6}F_0$. At $u=v_r$ both branches reach that same peak for $\delta=0.15$ and $\delta=2$, and they reach the tabulated peaks for the other $F_r$. The identity \eqref{eq:same}, the extreme densities and $\Phi$ agree with the integrated orbits. For $u=v_r-0.03v_s$ the accumulation peak exceeds the depletion peak by $5.65$ kV/cm, and for $u=v_r+0.004v_s$ it falls short by $1.05$ kV/cm, with the signs derived from \eqref{eq:branch}.

A time-dependent solution of the continuity and Poisson equations in the laboratory frame was run on a ring of length $13.263$ $\mu$m at the fixed voltage $F_r\times13.263\ \mu\mathrm{m}+\Phi=3.316+4.960=8.276$ V, starting from a Gaussian field bump. After $0.66$ ns it shows a pulse with outside field $2.5$ kV/cm, peak $23.475$ kV/cm and speed $1.2353\times10^7$ cm/s, and its tail rate matches $\kappa$ to within 1\% of $\kappa$. Linearized about this state, \eqref{eq:lin} has a nodeless mode growing at $14.2$ ns$^{-1}$ at fixed current. At fixed voltage the eigenvalue with the largest real part after the translation mode has real part $-58.8$ ns$^{-1}$, so this domain on this ring is linearly stable at fixed voltage. This result is for one domain on one ring; fixed voltage need not stabilize a smaller domain.

With $D(F)=D[1+0.3s^2/(1+s^2)]$, the flux $-D(F)\,\partial_xn$ leaves $u=1.2353\times10^7$ cm/s and moves the peak to $24.52$ kV/cm, as the weighted rule requires. The flux $-\partial_x(Dn)$ gives $u=1.2121\times10^7$ cm/s and a peak of $22.56$ kV/cm. The shift $u-v_r=-2.32\times10^5$ cm/s, which is $1.9\%$ of $v_r$, agrees with \eqref{eq:shift} and is negative because this $D$ rises with field.

\section*{Computed values}
\begin{verbatim}
mu = 5000 cm^2/Vs
vs = 1e+07 cm/s
F0 = 5 kV/cm
D = 200 cm^2/s
eps_r = 12 
n0 = 1e+15 cm^-3
Fr = 2.5 kV/cm
length unit l = 0.331581 um
time unit t0 = 3.31581 ps
voltage unit F0*l = 0.16579 V
a = 2.5 
delta = 0.603171 
lowest Fr = vs/mu = 2 kV/cm
threshold field = 4.68832 kV/cm
peak drift velocity = 1.75812e+07 cm/s
vr = v(Fr) = 1.23529e+07 cm/s
u from shooting = 1.23529e+07 cm/s
J = e n0 vr = 1979.16 A/cm^2
v'(Fr) = 4484.43 cm^2/Vs
tail length 1/kappa = 0.171977 um
F2 (v = vr again) = 10 kV/cm
Fd equal areas = 23.475 kV/cm
Fd shooting = 23.475 kV/cm
v(Fd) = 1.02205e+07 cm/s
area above vr = 0.421938 vs*F0
area below vr = 0.421938 vs*F0
G max = 0.699533 
n max / n0 = 2.68853 
n min / n0 = 0.230043 
int n0 dF/n accumulation = 10.2914 kV/cm
Fd - Fr = 20.975 kV/cm
int n0 dF/n depletion = 63.0954 kV/cm
peak mismatch, u = vr-0.03 vs = 5.6452 kV/cm
peak mismatch, u = vr+0.004 vs = -1.04692 kV/cm
excess voltage Phi = 4.96008 V
Fr = 2.25 kV/cm: vr = 1.1201e+07 cm/s, Fd = 45.334 kV/cm
Fr = 3 kV/cm: vr = 1.4426e+07 cm/s, Fd = 12.307 kV/cm
Fr = 4 kV/cm: vr = 1.7094e+07 cm/s, Fd = 6.4032 kV/cm
ring length = 13.2632 um
ring voltage = 8.27589 V
run time = 0.663162 ns
simulated outside field = 2.5 kV/cm
simulated peak field = 23.475 kV/cm
simulated speed = 1.23529e+07 cm/s
v(simulated outside field) = 1.23529e+07 cm/s
flux -D(F)n': u = 1.23529e+07 cm/s
flux -D(F)n': Fd weighted rule = 24.5184 kV/cm
flux -(Dn)': u = 1.21213e+07 cm/s
flux -(Dn)': u-vr formula = -231674 cm/s
flux -(Dn)': Fd = 22.5645 kV/cm
fixed current: growth rate = 14.2203 1/ns
fixed voltage: slowest Re(lambda) = -58.7603 1/ns
\end{verbatim}
